# Flory–Huggins critical point of a polymer solution and resist development: verification in Python

```python
# Result under test: for chains of N segments in a single-site solvent, the
# Flory-Huggins free energy per site over kT,
#   f(phi) = phi ln(phi)/N + (1-phi) ln(1-phi) + chi phi (1-phi),
# has its critical point at phi_c = 1/(1+sqrt(N)), chi_c = (1+1/sqrt(N))^2/2.
# phi: polymer volume fraction; chi: interaction parameter (dimensionless).
# Example: rough values for PMMA resist in a marginal ester developer.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

rng = np.random.default_rng(7)


def critical(N):
    return 1 / (1 + np.sqrt(N)), (1 + 1 / np.sqrt(N))**2 / 2


def entropy_part(phi, N):
    return phi * np.log(phi) / N + (1 - phi) * np.log1p(-phi)


def onset(N, slope=0.0):
    """Smallest chi giving zero curvature, from finite differences of f.
    slope: growth of the solvent-activity chi with phi (adds -slope phi^3/2)."""
    def g(x):
        return entropy_part(x, N) - slope * x**3 / 2

    def half_curvature(log_phi):
        p = np.exp(log_phi)
        h = 0.01 * min(p, 1 - p)
        return (g(p + h) - 2 * g(p) + g(p - h)) / (2 * h * h)
    best = minimize_scalar(half_curvature, method="bounded",
                           bounds=(np.log(1e-4), np.log(0.95)),
                           options={"xatol": 1e-7})
    return np.exp(best.x), best.fun


def mu_solvent(phi, N, chi):
    return np.log1p(-phi) + (1 - 1 / N) * phi + chi * phi**2


def mu_chain(log_phi, N, chi):
    q = 1 - np.exp(log_phi)
    return log_phi + (1 - N) * q + N * chi * q * q


def spinodal(N, chi):
    return np.sort(np.roots([2 * chi * N, N - 1 - 2 * chi * N, 1]).real)


def coexistence(N, chi):
    """Return ln(phi) of the dilute phase and phi of the polymer-rich phase."""
    low, high = spinodal(N, chi)
    top = brentq(lambda p: mu_chain(np.log(p), N, chi)
                 - mu_chain(np.log(low), N, chi), high, 1 - 1e-9, xtol=1e-14)

    def dilute(rich):
        target = mu_chain(np.log(rich), N, chi)
        return brentq(lambda u: mu_chain(u, N, chi) - target,
                      -2000.0, np.log(low), xtol=1e-14)

    def mismatch(rich):
        return (mu_solvent(np.exp(dilute(rich)), N, chi)
                - mu_solvent(rich, N, chi))
    margin = 1e-4 * (top - high)
    rich = brentq(mismatch, high + margin, top - margin, xtol=1e-14)
    return dilute(rich), rich


# --- Mixing entropy from an explicit segment-by-segment placement count
def log_count(n_solvent, n_chains, N, z=6):
    sites = n_solvent + N * n_chains
    free = (sites - np.arange(N * n_chains)).reshape(n_chains, N)
    choices = np.log(free.astype(float))
    choices[:, 1] += np.log(z / sites)
    choices[:, 2:] += np.log((z - 1) / sites)
    return choices.sum() - gammaln(n_chains + 1)


ns, nc, seg = 150000, 5000, 20
sites = ns + nc * seg
frac = nc * seg / sites
counted_entropy = (log_count(ns, nc, seg) - log_count(0, nc, seg)) / sites
formula_entropy = -entropy_part(frac, seg)
assert abs(counted_entropy - formula_entropy) < 1e-4  # Stirling remainder

# --- Mixing energy from the contacts of a randomly filled cubic lattice
L, filled = 60, 0.3
occ = np.zeros(L**3, dtype=int)
occ[:int(filled * L**3)] = 1
occ = rng.permutation(occ).reshape(L, L, L)
contact = np.array([[-1.0, -0.7], [-0.7, -1.2]])
energy = sum(contact[occ, np.roll(occ, 1, axis=a)].sum() for a in range(3))
pure = 3 * L**3 * (filled * contact[1, 1] + (1 - filled) * contact[0, 0])
exchange = contact[0, 1] - (contact[0, 0] + contact[1, 1]) / 2
contact_energy = (energy - pure) / L**3
contact_formula = 6 * exchange * filled * (1 - filled)
assert abs(contact_energy / contact_formula - 1) < 0.01  # sampling noise

# --- Symbolic derivatives at the claimed critical point, with N = s^2
x, s, c, b = sp.symbols("x s c b", positive=True)
f = x * sp.log(x) / s**2 + (1 - x) * sp.log(1 - x) + c * x * (1 - x)
at_c = {x: 1 / (1 + s), c: (1 + 1 / s)**2 / 2}
assert sp.simplify(sp.diff(f, x, 2).subs(at_c)) == 0
assert sp.simplify(sp.diff(f, x, 3).subs(at_c)) == 0
assert sp.simplify(sp.diff(f, x, 4).subs(at_c) - 2 * (1 + s)**4 / s**3) == 0
extra = -b * x**3 / 2
assert sp.simplify(extra - x * sp.diff(extra, x) - b * x * x**2) == 0

# --- Chemical potentials from the total free energy
a, p = sp.symbols("a p", positive=True)
Nt, chit = 30, 0.6
vol = a + Nt * p
G = a * sp.log(a / vol) + p * sp.log(Nt * p / vol) + chit * a * Nt * p / vol
point = {a: 70.0, p: 1.0}
assert abs(float(sp.diff(G, a).subs(point)) - mu_solvent(0.3, Nt, chit)) < 1e-10
assert abs(float(sp.diff(G, p).subs(point))
           - mu_chain(np.log(0.3), Nt, chit)) < 1e-10

# --- Critical point found numerically from f alone
for N in (1, 10, 100, 5000):
    num_phi, num_chi = onset(N)
    assert abs(num_phi / critical(N)[0] - 1) < 3e-3
    assert abs(num_chi - critical(N)[1]) < 1e-4

# --- Coexistence against the lower convex hull of f
N_h, chi_h = 100, 0.65
grid = np.linspace(5e-5, 0.99995, 19999)
values = entropy_part(grid, N_h) + chi_h * grid * (1 - grid)
hull = []
for pt in zip(grid.tolist(), values.tolist()):
    while len(hull) > 1 and ((hull[-1][0] - hull[-2][0]) * (pt[1] - hull[-2][1])
                             <= (hull[-1][1] - hull[-2][1])
                             * (pt[0] - hull[-2][0])):
        hull.pop()
    hull.append(pt)
hx = np.array([q[0] for q in hull])
k = int(np.argmax(np.diff(hx)))
log_dil, rich_h = coexistence(N_h, chi_h)
assert abs(hx[k] - np.exp(log_dil)) < 1.5e-4      # grid step 5e-5
assert abs(hx[k + 1] - rich_h) < 1.5e-4

# --- Width of the two-phase region just above the critical point
delta = 1e-5
log_dil, rich_n = coexistence(100, critical(100)[1] + delta)
half_width = (rich_n - np.exp(log_dil)) / 2
half_width_formula = np.sqrt(6 * delta * 100**1.5 / (1 + 10)**4)
assert abs(half_width / half_width_formula - 1) < 0.01

# --- Mixed chain lengths: stability limit has the weight-average length
ph = sp.symbols("p1:4", positive=True)
lengths = [20, 60, 150]
tot = sum(ph)
F = (sum(q * sp.log(q) / n for q, n in zip(ph, lengths))
     + (1 - tot) * sp.log(1 - tot) + c * tot * (1 - tot))
hess = sp.lambdify((*ph, c), sp.hessian(F, ph), "numpy")
mix = np.array([0.02, 0.05, 0.03])
N_weight = np.dot(mix, lengths) / mix.sum()
chi_mix = (1 / (N_weight * mix.sum()) + 1 / (1 - mix.sum())) / 2
for factor, sign in ((1 - 1e-4, 1), (1 + 1e-4, -1)):
    H = np.array(hess(*mix, chi_mix * factor), dtype=float)
    assert sign * np.linalg.eigvalsh(H)[0] > 0

# --- Example inputs (rough typical values)
k_meV = const.k / const.e * 1e3
M_long, M_short, M_unit = 950e3, 10e3, 100.12      # g/mol
rho_pol, rho_sol = 1.18, 0.88                      # g/cm3
cell = 0.25                                        # nm3 per solvent molecule
chi_S, eps = 0.20, 8.0                             # dimensionless, meV
T_dev, T_room = 263.0, 296.0                       # K
step, film = 0.65, 100.0                           # nm
Tg_pol, Tg_sol, chi_slope = 380.0, 120.0, 0.20     # K, K, dimensionless


def chi_of(T):
    return chi_S + eps / (k_meV * T)


def chain_volume(M):
    return M / (rho_pol * const.N_A) * 1e21        # cm3 to nm3


# --- Random scission simulated on parent chains of the resist
parent = int(M_long / M_unit)
fragment_units = M_short / M_unit
pieces = []
for _ in range(600):
    cuts = np.flatnonzero(rng.random(parent - 1) < 1 / fragment_units) + 1
    pieces.append(np.diff(np.concatenate(([0], cuts, [parent]))))
pieces = np.concatenate(pieces).astype(float)
spread = (pieces**2).sum() / pieces.sum() / pieces.mean()
assert abs(spread - 2) < 0.08                      # finite sample and parent

# --- Ideal-coil size from the explicit pair sum
n_test = 2000
gap = np.arange(1, n_test)
pair_sum = ((n_test - gap) * gap).sum() / n_test**2
assert abs(pair_sum / (n_test / 6) - 1) < 1e-3

chi_dev = chi_of(T_dev)
print(f"placement-count entropy {counted_entropy:.5f} k/site")
print(f"formula entropy {formula_entropy:.5f} k/site")
print(f"random-lattice energy / formula {contact_energy/contact_formula:.4f}")
print(f"near-critical half-width, N=100 {half_width:.6f}")
print(f"half-width formula {half_width_formula:.6f}")
for N in (1, 100, 10000):
    print(f"N={N}: phi_c {critical(N)[0]:.5f}, chi_c {critical(N)[1]:.5f}")
print(f"inputs: density polymer {rho_pol}, solvent {rho_sol} g/cm3")
print(f"inputs: cell volume {cell} nm3, repeat unit {M_unit} g/mol")
print(f"inputs: chi_S {chi_S}, epsilon {eps} meV")
print(f"inputs: coil step {step} nm, dry film {film} nm")
print(f"inputs: Tg polymer {Tg_pol} K, Tg solvent {Tg_sol} K")
print(f"development temperature {T_dev} K, kT {k_meV*T_dev:.3f} meV")
print(f"chi at development {chi_dev:.4f}")
print(f"chi at {T_room} K {chi_of(T_room):.4f}")
print(f"theta temperature (chi = 1/2) {eps/(k_meV*(0.5-chi_S)):.1f} K")
N_of = {}
for name, M in (("unexposed", M_long), ("fragment", M_short)):
    N = chain_volume(M) / cell
    N_of[name] = N
    phi_c, chi_c = critical(N)
    T_c = eps / (k_meV * (chi_c - chi_S))
    assert abs(onset(N)[1] - chi_of(T_c)) < 1e-4
    assert chi_of(T_c - 5) > chi_c > chi_of(T_c + 5)
    radius = step * np.sqrt(M / M_unit / 6)
    sharing = phi_c * 4 * np.pi / 3 * radius**3 / chain_volume(M)
    print(f"{name}: M {M/1e3:.0f} kg/mol, chain {chain_volume(M):.2f} nm3")
    print(f"{name}: N {N:.1f}, sqrt(N) {np.sqrt(N):.3f}")
    print(f"{name}: phi_c {phi_c:.5f}, chi_c {chi_c:.5f}")
    print(f"{name}: T_c {T_c:.1f} K")
    print(f"{name}: coil radius {radius:.2f} nm")
    print(f"{name}: chains per coil volume at phi_c {sharing:.2f}")

N_long, N_short = N_of["unexposed"], N_of["fragment"]
assert critical(N_long)[1] < chi_dev < critical(N_short)[1]
low, high = spinodal(N_long, chi_dev)
log_dilute, rich = coexistence(N_long, chi_dev)
print(f"unexposed spinodal phi {low:.5f} and {high:.5f}")
print(f"unexposed dilute phase log10(phi) {log_dilute/np.log(10):.2f}")
print(f"unexposed rich phase phi {rich:.4f}")
print(f"equilibrium swollen film {film/rich:.0f} nm")

# --- Sizes of neglected effects
chi_spread = critical(2 * N_short)[1]
phi_slope, chi_sloped = onset(N_short, chi_slope)
phi_both, chi_both = onset(2 * N_short, chi_slope)
phi_long_slope, chi_long_slope = onset(N_long, chi_slope)
assert chi_long_slope < chi_dev < chi_both
print(f"simulated scission N_w/N_n {spread:.3f}")
print(f"fragment stability limit, N_w = 2N: chi {chi_spread:.4f}")
print(f"assumed growth of chi with phi: {chi_slope}")
print(f"fragment with growth: phi_c {phi_slope:.4f}, chi_0 {chi_sloped:.4f}")
print(f"fragment, both effects: phi {phi_both:.4f}, chi_0 {chi_both:.4f}")
print(f"unexposed with growth: phi_c {phi_long_slope:.4f}")
print(f"unexposed with growth: chi_0 {chi_long_slope:.4f}")
w_soft = (1 / T_dev - 1 / Tg_pol) / (1 / Tg_sol - 1 / Tg_pol)
w_eq = rho_sol * (1 - rich) / (rho_sol * (1 - rich) + rho_pol * rich)
assert w_eq > w_soft
print(f"solvent weight fraction to soften glass {w_soft:.3f}")
print(f"solvent weight fraction at equilibrium, no growth {w_eq:.3f}")
print("done: every assertion held")
```

Output:

```
placement-count entropy 0.32480 k/site
formula entropy 0.32482 k/site
random-lattice energy / formula 1.0005
near-critical half-width, N=100 0.002024
half-width formula 0.002024
N=1: phi_c 0.50000, chi_c 2.00000
N=100: phi_c 0.09091, chi_c 0.60500
N=10000: phi_c 0.00990, chi_c 0.51005
inputs: density polymer 1.18, solvent 0.88 g/cm3
inputs: cell volume 0.25 nm3, repeat unit 100.12 g/mol
inputs: chi_S 0.2, epsilon 8.0 meV
inputs: coil step 0.65 nm, dry film 100.0 nm
inputs: Tg polymer 380.0 K, Tg solvent 120.0 K
development temperature 263.0 K, kT 22.664 meV
chi at development 0.5530
chi at 296.0 K 0.5136
theta temperature (chi = 1/2) 309.5 K
unexposed: M 950 kg/mol, chain 1336.87 nm3
unexposed: N 5347.5, sqrt(N) 73.127
unexposed: phi_c 0.01349, chi_c 0.51377
unexposed: T_c 295.9 K
unexposed: coil radius 25.85 nm
unexposed: chains per coil volume at phi_c 0.73
fragment: M 10 kg/mol, chain 14.07 nm3
fragment: N 56.3, sqrt(N) 7.503
fragment: phi_c 0.11761, chi_c 0.64217
fragment: T_c 210.0 K
fragment: coil radius 2.65 nm
fragment: chains per coil volume at phi_c 0.65
unexposed spinodal phi 0.00180 and 0.09420
unexposed dilute phase log10(phi) -10.35
unexposed rich phase phi 0.1387
equilibrium swollen film 721 nm
simulated scission N_w/N_n 1.982
fragment stability limit, N_w = 2N: chi 0.5987
assumed growth of chi with phi: 0.2
fragment with growth: phi_c 0.1504, chi_0 0.6025
fragment, both effects: phi 0.1146, chi_0 0.5691
unexposed with growth: phi_c 0.0206
unexposed with growth: chi_0 0.5089
solvent weight fraction to soften glass 0.205
solvent weight fraction at equilibrium, no growth 0.822
done: every assertion held
```
